# Bounds on the Scale Length of a Symmetric Double-Gate Transistor: a numerical check

```python
"""Scale length of a symmetric double-gate transistor.

Result under test: with r = eps_insulator/eps_film < 1, the scale length lam,
defined by the slowest decay exp(-pi*y/lam) along the channel, obeys
    ts + 2*ti < lam < ts + 2*ti/r
ts: film thickness, ti: thickness of each insulator, q = pi/lam,
a = q*ts/2, b = q*ti; the lowest mode satisfies tan(a)*tan(b) = r.
Lengths are in nm, energies in eV, potentials in V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def scale_length(ts, ti, r):
    """Lowest root of the matching condition, written without poles."""
    def mismatch(q):
        a, b = q * ts / 2, q * ti
        return np.sin(a) * np.sin(b) - r * np.cos(a) * np.cos(b)
    top = min(np.pi / ts, np.pi / (2 * ti))
    return np.pi / brentq(mismatch, 0.0, top, xtol=1e-15, rtol=1e-14)


def layered_operator(ts, ti, r, n_ins, n_film):
    """Flux-balance matrices of -(eps X')' = q^2 eps X, X = 0 on the gates."""
    width = np.r_[np.full(n_ins, ti / n_ins), np.full(n_film, ts / n_film),
                  np.full(n_ins, ti / n_ins)]
    in_film = np.r_[np.zeros(n_ins), np.ones(n_film), np.zeros(n_ins)]
    eps = np.where(in_film > 0, 1.0, r)
    link = eps / width
    cell = eps * width / 2
    film_cell = cell * in_film
    position = np.cumsum(width)[:-1]
    return (position, link[:-1] + link[1:], -link[1:-1],
            cell[:-1] + cell[1:], film_cell[:-1] + film_cell[1:])


def diagonalized_modes(ts, ti, r, n=400, screening=0.0):
    """Two lowest decay constants and their profiles."""
    _, main, off, mass, film_mass = layered_operator(ts, ti, r, n, n)
    root = np.sqrt(mass)
    values, vectors = eigh_tridiagonal(
        (main + screening * film_mass) / mass, off / (root[:-1] * root[1:]),
        select="i", select_range=(0, 1))
    return np.sqrt(values), vectors / root[:, None]


def drain_potential(ts, ti, r, length, steps, edge, refine=1):
    """2D potential for 1 V on the film edge at y = 0, and 0 V at y = length."""
    x, main, off, mass, film_mass = layered_operator(
        ts, ti, r, 8 * refine, 40 * refine)
    steps = steps * refine
    hy = length / steps
    if edge == "linear":
        drive = np.minimum(1.0, np.minimum(x, ts + 2 * ti - x) / ti)
    else:
        drive = film_mass / mass
    across = diags([off, main, off], [-1, 0, 1])
    ones = np.ones(steps - 1)
    along = diags([-ones[1:], 2 * ones, -ones[1:]], [-1, 0, 1])
    matrix = kron(identity(steps - 1), across * hy) + kron(along, diags(mass / hy))
    source = np.zeros((steps - 1, x.size))
    source[0] = mass * drive / hy
    phi = spsolve(matrix.tocsc(), source.ravel()).reshape(source.shape)
    return phi[:, x.size // 2], hy


def fundamental_mode(ts, ti, r):
    """Decay constant, centre amplitude (linear edge), film share of the norm."""
    q = np.pi / scale_length(ts, ti, r)
    a, b = q * ts / 2, q * ti
    norm = ts / 4 + r * ti * np.cos(a)**2 / (2 * np.sin(b)**2)
    amplitude = r * np.cos(a) / (q**2 * ti * norm)
    share = (ts / 4 + np.sin(2 * a) / (4 * q)) / norm
    return q, amplitude, share


# Bounds, root and parity, from diagonalization over many stacks (ts = 1).
worst_root, cases = 0.0, 0
for r in (0.1, 1 / 3, 0.6, 0.9):
    for ti in (0.1, 0.3, 0.5, 1.0, 5.0):
        q_pair, shape = diagonalized_modes(1.0, ti, r)
        lam_num = np.pi / q_pair[0]
        worst_root = max(worst_root, abs(lam_num / scale_length(1.0, ti, r) - 1))
        margin = 2e-5 * lam_num  # larger than the mesh error asserted below
        assert lam_num - (1 + 2 * ti) > margin
        assert (1 + 2 * ti / r) - lam_num > margin
        assert (1 / r + 2 * ti) - lam_num > margin
        even, odd = shape[:, 0], shape[:, 1]
        assert np.max(abs(even - even[::-1])) < 1e-4 * np.max(abs(even))
        assert np.max(abs(odd + odd[::-1])) < 1e-4 * np.max(abs(odd))
        a2, b2 = q_pair[1] / 2, q_pair[1] * ti
        assert abs(np.cos(a2) * np.sin(b2) + r * np.sin(a2) * np.cos(b2)) < 2e-4
        assert max(q_pair[0] / 2, q_pair[0] * ti) < np.pi / 2
        if ti == 0.5:
            # Film as thick as both insulators: both odd-mode angles are pi/2,
            # met here up to a mesh error of about 4e-6.
            assert abs(max(a2, b2) - np.pi / 2) < 1e-5
        else:
            assert max(a2, b2) > np.pi / 2
        cases += 1
assert worst_root < 1e-5

# The order of the bounds reverses for an insulator of higher permittivity.
for ti in (0.1, 0.5, 2.0):
    lam_num = np.pi / diagonalized_modes(1.0, ti, 2.0)[0][0]
    assert 1 + 2 * ti / 2.0 < lam_num < 1 + 2 * ti

# Closed form when the film is as thick as both insulators together.
for r in (0.2, 1 / 3, 0.7):
    closed = np.pi / (2 * np.arctan(np.sqrt(r)))
    assert abs(np.pi / diagonalized_modes(1.0, 0.5, r)[0][0] / closed - 1) < 1e-5


def thin_deficit(ts, ti, r):
    """Leading shortfall of lam below the permittivity-scaled bound."""
    upper_bound = ts + 2 * ti / r
    return 2 * np.pi**2 / 3 * (1 - r**2) * (ti / r)**3 / upper_bound**2


thin_errors = []
for ti in (0.02, 0.01, 0.005):
    true_deficit = 1 + 6 * ti - scale_length(1.0, ti, 1 / 3)
    thin_errors.append(abs(true_deficit / thin_deficit(1.0, ti, 1 / 3) - 1))
assert thin_errors[0] > thin_errors[1] > thin_errors[2] and thin_errors[2] < 0.01

# Worked example: silicon film, silicon dioxide insulators (rough values).
ts, ti, eps_film, eps_ins = 10.0, 2.0, 11.7, 3.9
length, temperature = 40.0, 300.0
r = eps_ins / eps_film
lam = scale_length(ts, ti, r)
lower, upper = ts + 2 * ti, ts + 2 * ti / r
q, amplitude, share = fundamental_mode(ts, ti, r)
a, b = q * ts / 2, q * ti
lam_coarse = np.pi / diagonalized_modes(ts, ti, r, 200)[0][0]
lam_fine = np.pi / diagonalized_modes(ts, ti, r, 400)[0][0]
assert abs(lam_fine - lam) < abs(lam_coarse - lam) < 1e-3

# Decay rate seen in the full 2D potential, for two different edge profiles.
decay_lengths = {}
for edge in ("linear", "zero"):
    centre, hy = drain_potential(ts, ti, r, 120.0, 240, edge)
    i, j = round(40 / hy) - 1, round(50 / hy) - 1
    decay_lengths[edge] = np.pi * 10.0 / np.log(centre[i] / centre[j])
    assert abs(decay_lengths[edge] / lam - 1) < 2e-3


def mid_response(decay, channel):
    return amplitude / (2 * np.cosh(decay * channel / 2))


centre, hy = drain_potential(ts, ti, r, length, 160, "linear")
response_2d = centre[centre.size // 2]
edge_field = (3 - 4 * centre[0] + centre[1]) / (2 * hy)
fine, _ = drain_potential(ts, ti, r, length, 160, "linear", refine=2)
response_fine = fine[fine.size // 2]
zero_edge, _ = drain_potential(ts, ti, r, length, 160, "zero")
response_zero = zero_edge[zero_edge.size // 2]
response = mid_response(q, length)
assert abs(response_fine / response_2d - 1) < 5e-3
assert abs(response / response_fine - 1) < 1e-2  # higher modes are left out

target = 0.020


def channel_needed(scale):
    return 2 * scale / np.pi * np.arccosh(amplitude / (2 * target))


designed, _ = drain_potential(ts, ti, r, channel_needed(lam), 200, "linear")
assert abs(designed[designed.size // 2] / target - 1) < 1e-2

# Neglected effects for the same device.
thermal = const.k * temperature / const.e
e_squared = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18       # eV nm^2
density = 1e16 * 1e-21                                          # nm^-3
screening = 4 * np.pi * e_squared * density / (eps_film * thermal)
q_plain = diagonalized_modes(ts, ti, r)[0][0]
q_screened = diagonalized_modes(ts, ti, r, screening=screening)[0][0]
assert abs((q_screened**2 - q_plain**2) / (screening * share) - 1) < 0.01
lam_screened = np.pi / np.sqrt(q**2 + screening * share)

doping, drain_step = 1e20 * 1e-21, 1.0
depletion = eps_film * edge_field * drain_step / (4 * np.pi * e_squared * doping)
depletion_change = np.exp(-q * depletion / 2) - 1

ins_barrier, ins_mass, gate_drop = 3.1, 0.4, 1.0
action = 2 * quad(lambda x: np.sqrt(2 * ins_mass / hbar2_over_m
                  * (ins_barrier - gate_drop * x / ti)), 0, ti)[0]
ins_field = gate_drop / ti * 10                                 # MV/cm
breakdown = 10.0

mass_light, mass_heavy, well_depth = 0.19, 0.92, 0.5
curvature = 2 * well_depth * q**2 * response
barrier_quantum = np.sqrt(hbar2_over_m / mass_light * curvature)
half_ratio = barrier_quantum / (2 * thermal)
assert half_ratio < np.pi / 2
tunnel_gain = half_ratio / np.sin(half_ratio)
level_heavy = hbar2_over_m * np.pi**2 / (2 * mass_heavy * ts**2)
level_light = hbar2_over_m * np.pi**2 / (2 * mass_light * ts**2)

print(f"stacks diagonalized with r < 1: {cases}")
print(f"largest relative gap, root against diagonalization: {worst_root:.1e}")
print("r = 1/3, lengths in units of ts: ti, lower, lam, upper, second upper")
for t in (0.05, 0.2, 0.5, 1.0, 5.0):
    print(f"  {t:.2f}  {1+2*t:.4f}  {scale_length(1.0, t, 1/3):.4f}"
          f"  {1+6*t:.4f}  {3+2*t:.4f}")
print(f"thin-insulator law, relative error at ti/ts = 0.005: {thin_errors[2]:.1e}")
print(f"film thickness: {ts:.1f} nm; each insulator: {ti:.1f} nm")
print(f"permittivities, film and insulator: {eps_film:.1f}, {eps_ins:.1f}")
print(f"permittivity ratio r: {r:.4f}")
print(f"channel length: {length:.1f} nm; temperature: {temperature:.0f} K")
print(f"lower bound: {lower:.3f} nm")
print(f"scale length lam: {lam:.3f} nm")
print(f"upper bound: {upper:.3f} nm")
print(f"second upper bound ts/r + 2 ti: {ts/r + 2*ti:.3f} nm")
print(f"thin-insulator estimate of lam: {upper - thin_deficit(ts, ti, r):.3f} nm")
print(f"decay constant q: {q:.5f} 1/nm; 1/q: {1/q:.3f} nm")
print(f"angles a and b: {np.degrees(a):.3f}, {np.degrees(b):.3f} degrees")
print(f"a + b: {np.degrees(a+b):.3f} degrees")
print(f"a + b/r: {np.degrees(a+b/r):.3f} degrees")
print(f"lam shift on doubling the 1D mesh: {lam_fine-lam_coarse:.1e} nm")
print(f"lam from 2D decay, linear edge: {decay_lengths['linear']:.3f} nm")
print(f"lam from 2D decay, zero insulator edge: {decay_lengths['zero']:.3f} nm")
print(f"centre amplitude A: {amplitude:.4f}")
print(f"mid-channel response, fundamental mode: {1e3*response:.2f} mV/V")
print(f"mid-channel response, 2D fine mesh: {1e3*response_fine:.2f} mV/V")
print(f"2D response shift on halving mesh: {1e3*(response_fine-response_2d):.3f} mV/V")
print(f"response if lam = lower bound: {1e3*mid_response(np.pi/lower, length):.2f} mV/V")
print(f"response if lam = upper bound: {1e3*mid_response(np.pi/upper, length):.2f} mV/V")
print(f"chosen response for design: {1e3*target:.1f} mV/V")
print(f"channel needed, exact lam: {channel_needed(lam):.2f} nm")
print(f"channel needed, lower bound: {channel_needed(lower):.2f} nm")
print(f"channel needed, upper bound: {channel_needed(upper):.2f} nm")
print(f"2D response with zero insulator edge: {1e3*response_zero:.2f} mV/V")
print(f"film share of mode norm: {share:.4f}")
print(f"lam with 1e16 cm^-3 mobile electrons: {lam_screened:.3f} nm")
print(f"drain-edge field at film centre for 1 V: {10*edge_field:.3f} MV/cm")
print(f"drain layer at 1e20 cm^-3 doping, if fully depleted: {depletion:.2f} nm")
print(f"response change for full depletion (understates the reduction): {100*depletion_change:.1f} %")
print(f"gate barrier, mass, drop: {ins_barrier} eV, {ins_mass} m, {gate_drop} V")
print(f"gate-insulator tunnelling factor: {np.exp(-action):.1e}")
print(f"insulator field: {ins_field:.1f} MV/cm; rough breakdown: {breakdown:.0f} MV/cm")
print(f"contact well depth: {well_depth} eV; transport mass: {mass_light} m")
print(f"barrier-top quantum: {1e3*barrier_quantum:.1f} meV; kT: {1e3*thermal:.2f} meV")
print(f"leakage factor from barrier-top tunnelling, small drain bias: {tunnel_gain:.3f}")
print(f"confinement level, mass {mass_heavy} m: {1e3*level_heavy:.2f} meV")
print(f"confinement level, mass {mass_light} m: {1e3*level_light:.2f} meV")
print("done: every assertion held")
```

Running it gives:

```
stacks diagonalized with r < 1: 20
largest relative gap, root against diagonalization: 6.2e-07
r = 1/3, lengths in units of ts: ti, lower, lam, upper, second upper
  0.05  1.1000  1.2889  1.3000  3.1000
  0.20  1.4000  1.9808  2.2000  3.4000
  0.50  2.0000  3.0000  4.0000  4.0000
  1.00  3.0000  4.3468  7.0000  5.0000
  5.00  11.0000  12.8893  31.0000  13.0000
thin-insulator law, relative error at ti/ts = 0.005: 1.1e-03
film thickness: 10.0 nm; each insulator: 2.0 nm
permittivities, film and insulator: 11.7, 3.9
permittivity ratio r: 0.3333
channel length: 40.0 nm; temperature: 300 K
lower bound: 14.000 nm
scale length lam: 19.808 nm
upper bound: 22.000 nm
second upper bound ts/r + 2 ti: 34.000 nm
thin-insulator estimate of lam: 19.390 nm
decay constant q: 0.15860 1/nm; 1/q: 6.305 nm
angles a and b: 45.437, 18.175 degrees
a + b: 63.611 degrees
a + b/r: 99.960 degrees
lam shift on doubling the 1D mesh: 1.8e-05 nm
lam from 2D decay, linear edge: 19.814 nm
lam from 2D decay, zero insulator edge: 19.814 nm
centre amplitude A: 1.1104
mid-channel response, fundamental mode: 46.46 mV/V
mid-channel response, 2D fine mesh: 46.47 mV/V
2D response shift on halving mesh: -0.019 mV/V
response if lam = lower bound: 12.48 mV/V
response if lam = upper bound: 63.64 mV/V
chosen response for design: 20.0 mV/V
channel needed, exact lam: 50.65 nm
channel needed, lower bound: 35.80 nm
channel needed, upper bound: 56.25 nm
2D response with zero insulator edge: 44.91 mV/V
film share of mode norm: 0.9735
lam with 1e16 cm^-3 mobile electrons: 19.582 nm
drain-edge field at film centre for 1 V: 1.165 MV/cm
drain layer at 1e20 cm^-3 doping, if fully depleted: 0.75 nm
response change for full depletion (understates the reduction): -5.8 %
gate barrier, mass, drop: 3.1 eV, 0.4 m, 1.0 V
gate-insulator tunnelling factor: 8.7e-10
insulator field: 5.0 MV/cm; rough breakdown: 10 MV/cm
contact well depth: 0.5 eV; transport mass: 0.19 m
barrier-top quantum: 21.7 meV; kT: 25.85 meV
leakage factor from barrier-top tunnelling, small drain bias: 1.030
confinement level, mass 0.92 m: 4.09 meV
confinement level, mass 0.19 m: 19.79 meV
done: every assertion held
```
